\section*{Ideality factor of depletion-region recombination versus trap depth}

\subsection*{Setup and conventions}

I treat recombination through a single level at energy $E_t$ in the space-charge region of a forward-biased p--n junction. The bias is $V>0$, the reduced bias is $v=qV/kT$, and $q$ is the positive elementary charge. The intrinsic level is $E_i$, and the reduced trap offset is $\varepsilon=(E_t-E_i)/kT$, where both energies are taken at the same position. The ideality factor $m$ is the reciprocal of the local logarithmic slope of the recombination current density $J$:
\begin{equation}
\frac1m=\frac{kT}{q}\,\frac{d\ln J}{dV}=\frac{d\ln J}{dv}.
\label{eq:def}
\end{equation}
The temperature, the field and the trap parameters stay fixed in this derivative.

My premises are these. Carriers are nondegenerate. The quasi-Fermi levels are flat across the recombination zone and lie $qV$ apart. The field there has a uniform magnitude $F$, and the zone is extended to infinity on both sides. The level obeys steady-state Shockley--Read--Hall statistics, with any degeneracy factor absorbed in $E_t$. The bias satisfies $v\gg1$.

Let $u$ be the height of the midpoint between the quasi-Fermi levels above the local $E_i$, in units of $kT$. Then
\begin{equation}
n=n_i e^{v/2+u},\qquad p=n_i e^{v/2-u},\qquad n_1=n_i e^{\varepsilon},\qquad p_1=n_i e^{-\varepsilon},
\label{eq:np}
\end{equation}
and the net recombination rate per volume is
\begin{equation}
U=\frac{np-n_i^2}{\tau_p(n+n_1)+\tau_n(p+p_1)} .
\label{eq:srh}
\end{equation}
Here $\tau_p$ and $\tau_n$ are the hole and electron lifetime parameters. I write $\eta=\tfrac12\ln(\tau_p/\tau_n)$ and $w=u+\eta$. The two sums in the denominator become hyperbolic cosines:
\begin{equation}
\tau_p e^{u}+\tau_n e^{-u}=2\sqrt{\tau_p\tau_n}\,\cosh w,\qquad
\tau_p e^{\varepsilon}+\tau_n e^{-\varepsilon}=2\sqrt{\tau_p\tau_n}\,\cosh(\varepsilon+\eta).
\end{equation}
Dividing numerator and denominator by $2e^{v/2}$ gives
\begin{equation}
U=\frac{n_i}{\sqrt{\tau_p\tau_n}}\,\frac{\sinh(v/2)}{\cosh w+b},\qquad
b=e^{-v/2}\cosh(\varepsilon+\eta).
\label{eq:U}
\end{equation}
The trap depth enters through $b$ alone. At fixed bias and equal lifetimes, $b$ grows with $|E_t-E_i|$.

\subsection*{Route 1: evaluate the integral, then differentiate}

In a uniform field $|dw/dx|=qF/kT$, so the current density $J=q\int U\,dx$ is
\begin{equation}
J=\frac{kT}{F}\int_{-\infty}^{\infty}U\,dw .
\label{eq:J}
\end{equation}
I substitute $z=e^{w}$, for which $dw=dz/z$ and $\cosh w+b=(z^2+2bz+1)/(2z)$. This produces the Sah--Noyce--Shockley integral $f$:
\begin{equation}
J=\frac{2kT\,n_i}{F\sqrt{\tau_p\tau_n}}\,\sinh\!\left(\frac v2\right)f(b),\qquad
f(b)=\int_0^\infty\frac{dz}{z^2+2bz+1}.
\label{eq:sns}
\end{equation}

The bias appears twice, in the hyperbolic sine and in $b$. From \eqref{eq:U}, $db/dv=-b/2$. Logarithmic differentiation therefore gives
\begin{equation}
\frac1m=\frac12\coth\frac v2-\frac{b f'(b)}{2f(b)} .
\end{equation}
For $v\gg1$ the hyperbolic cotangent tends to 1, and
\begin{equation}
\boxed{\;\frac1m=\frac12-\frac{b f'(b)}{2f(b)}\;}
\label{eq:main}
\end{equation}

To evaluate $f$, I complete the square, $z^2+2bz+1=(z+b)^2+1-b^2$. An arctangent results for $b<1$ and a logarithm for $b>1$:
\begin{equation}
f(b)=\frac{\arccos b}{\sqrt{1-b^2}}\quad(b<1),\qquad
f(b)=\frac{\ln\!\left(b+\sqrt{b^2-1}\right)}{\sqrt{b^2-1}}\quad(b>1).
\label{eq:f}
\end{equation}
Differentiating either branch yields the same relation,
\begin{equation}
(1-b^2)f'(b)=b f(b)-1 .
\label{eq:ode}
\end{equation}
With it, \eqref{eq:main} needs no separate derivative:
\begin{equation}
\frac1m=\frac12+\frac{b\,[1-b f(b)]}{2f(b)\,(1-b^2)}\qquad(b\ne1).
\label{eq:closed}
\end{equation}

\textbf{Small $b$.} Equation \eqref{eq:f} gives $f(0)=\pi/2$, and \eqref{eq:ode} gives $f'(0)=-1$. Hence
\begin{equation}
\frac1m=\frac12+\frac b\pi+O(b^2),
\label{eq:small}
\end{equation}
and $m$ tends to 2.

\textbf{Large $b$.} I rewrite the second term of \eqref{eq:closed} as
\begin{equation}
-\frac{b f'}{2f}=\frac{b^2}{2(b^2-1)}\left[1-\frac{1}{b f(b)}\right].
\end{equation}
The logarithmic branch gives $b f(b)=\ln(2b)\,[1+O(b^{-2})]+O(b^{-2})$. Therefore
\begin{equation}
\frac1m\simeq1-\frac{1}{2\ln 2b}\qquad(b\gg1).
\label{eq:large}
\end{equation}
The approach of $m$ to 1 is logarithmic in $b$.

\textbf{The point $b=1$.} I take the value and slope from the integral itself:
\begin{equation}
f(1)=\int_0^\infty\frac{dz}{(1+z)^2}=1,\qquad
f'(1)=-\int_0^\infty\frac{2z\,dz}{(1+z)^4}=-\frac13 .
\end{equation}
Equation \eqref{eq:main} then gives $1/m=2/3$, so $m=3/2$, midway between the two limits. I use $b=1$ as the definition of the crossover. For equal lifetimes $\eta=0$, and the crossover bias $V_\times$ obeys
\begin{equation}
qV_\times=2kT\ln\cosh\varepsilon
=2|E_t-E_i|-2kT\ln2+2kT\ln\!\left(1+e^{-2|\varepsilon|}\right).
\label{eq:cross}
\end{equation}
For $|\varepsilon|\gg1$ the last term vanishes, and the ratio $qV_\times/(2|E_t-E_i|)$ tends to 1. The crossover thus lies near $qV=2|E_t-E_i|$, shifted down by $2kT\ln2$.

\subsection*{Route 2: average the local slopes}

Here I differentiate the rate before integrating and leave the closed form of $f$ aside. I label each layer of the junction by its value of $w$. At fixed $w$, \eqref{eq:np} makes both $n$ and $p$ proportional to $e^{v/2}$, while $n_1$ and $p_1$ do not depend on bias.

The numerator of \eqref{eq:srh} is $n_i^2(e^v-1)$, whose logarithmic slope tends to 1 for $v\gg1$. Let $D$ be the denominator. The part of it that responds to bias is $\tau_p n+\tau_n p$, so
\begin{equation}
\frac{\partial\ln D}{\partial v}=\frac{\tau_p n+\tau_n p}{2D}=\frac{1-h}{2},\qquad
h=\frac{\tau_p n_1+\tau_n p_1}{D}=\frac{b}{\cosh w+b}.
\end{equation}
The fraction $h$ is the share of the denominator supplied by thermal emission from the level. The local slope follows:
\begin{equation}
\frac{\partial\ln U}{\partial v}=1-\frac{1-h}{2}=\frac{1+h}{2}.
\label{eq:local}
\end{equation}
A layer where emission dominates the denominator has a slope near 1. A layer where the injected carriers dominate has a slope near $1/2$.

The slope of a sum is the average of the slopes, each weighted by its contribution to the sum. With angle brackets for the average weighted by $U$,
\begin{equation}
\frac1m=\frac{1+\langle h\rangle}{2},\qquad
\langle h\rangle=
\frac{\displaystyle b\int_{-\infty}^{\infty}(\cosh w+b)^{-2}\,dw}
{\displaystyle \int_{-\infty}^{\infty}(\cosh w+b)^{-1}\,dw}.
\label{eq:avg}
\end{equation}
Since $0<h<1$ in every layer, $1<m<2$. The lower integral in \eqref{eq:avg} is $2f(b)$, and the upper one, without its prefactor $b$, is $-2f'(b)$. Hence $\langle h\rangle=-b f'/f$, and \eqref{eq:avg} is the boxed result.

\textbf{Small $b$.} Because $\cosh w\ge1$, $h\le b/(1+b)$. This bounds the average without any integration:
\begin{equation}
\frac12<\frac1m<\frac12+\frac{b}{2(1+b)} .
\end{equation}
Both bounds meet at $1/2$ as $b\to0$, so $m\to2$.

\textbf{Large $b$.} For $b>1$ I set $b=\cosh\beta$ with $\beta>0$, and I define the step $s(x)=1/(1+e^{-x})$. With $s_\pm=s(w\pm\beta)$, the normalised rate profile is a difference of two steps:
\begin{equation}
P(w)=\frac{\sinh\beta}{\cosh w+\cosh\beta}=s_+-s_- .
\label{eq:steps}
\end{equation}
The steps are $2\beta$ apart, so $\int P\,dw=2\beta$. For the square I need two facts. The first is $s^2=s-s'$, where the prime is the derivative with respect to the argument. The second follows from $s/(1-s)=e^{x}$:
\begin{equation}
s_-(1-s_+)=e^{-2\beta}s_+(1-s_-).
\end{equation}
The difference of these two products is $P$, and their sum is therefore $P\coth\beta$. Consequently
\begin{equation}
P^2=s_+^2+s_-^2-2s_+s_-=P\coth\beta-s_+'-s_-' .
\label{eq:square}
\end{equation}
Each $s'$ integrates to 1, which gives $\int P^2dw=2\beta\coth\beta-2$. Since $h=P\coth\beta$,
\begin{equation}
\langle h\rangle=\coth\beta\,\frac{\int P^2dw}{\int P\,dw}
=\coth^2\beta-\frac{\coth\beta}{\beta}.
\label{eq:hbeta}
\end{equation}
For $b\gg1$, $\coth\beta\to1$ and $\beta\to\ln2b$. Then $\langle h\rangle\simeq1-1/\ln2b$, and \eqref{eq:avg} returns \eqref{eq:large}. The logarithm is half the width of the emission-dominated plateau, and the correction to slope 1 comes from its two edges.

\textbf{Crossover.} For equal lifetimes the minimum of $n+p$ is $2n_ie^{v/2}$, reached at $w=0$. The emission terms add up to $n_1+p_1=2n_i\cosh\varepsilon$. Their ratio is
\begin{equation}
\frac{n_1+p_1}{(n+p)_{\min}}=e^{-v/2}\cosh\varepsilon=b .
\end{equation}
So $b=1$ is the bias at which injection and emission balance in the central layer, which is \eqref{eq:cross} again. There $\cosh w+1=2\cosh^2(w/2)$, and the integrals in \eqref{eq:avg} are $2/3$ above and $2$ below. Their ratio is $\langle h\rangle=1/3$, and $m=3/2$.

\subsection*{Numbers for a level in a silicon diode}

I take a model of a Pt-doped Si fast diode at 300 K, with one active level assumed at $E_c-E_t=0.23$ eV, where $E_c$ is the conduction-band edge. The compiled fundamental gap of Si is 1.12 eV at 300 K (Dahvyd Wing 2021). I also assume that $E_i$ lies at midgap and that the lifetimes are equal. The offset is then $E_t-E_i=0.33$ eV.

The simple estimate $2(E_t-E_i)/q$ is 0.660 V. The shift $2kT\ln2/q$ is 35.8 mV, and \eqref{eq:cross} puts the crossover at $V_\times=0.624$ V.

To show the dependence on depth, I hold the bias at 0.5 V, where $v=19.3$, and move the assumed level through the upper half of the gap:

\begin{center}
\begin{tabular}{cccc}
$E_c-E_t$ (eV) & $E_t-E_i$ (eV) & $b$ & $m$\\ \hline
0.40 & 0.16 & 0.0154 & 1.98\\
0.30 & 0.26 & 0.736 & 1.56\\
0.23 & 0.33 & 11.0 & 1.19\\
0.15 & 0.41 & 244 & 1.09
\end{tabular}
\end{center}

Across these four levels $m$ falls as the level moves away from midgap. The condition $b=1$ is met at $E_c-E_t=0.292$ eV, between the second and third rows. For the third row the asymptote \eqref{eq:large} gives $m=1.19$.

\subsection*{What each route assumes}

Both routes use the premises of the setup: nondegenerate carriers, flat quasi-Fermi levels, one level in steady state, a uniform and fixed field, and $v\gg1$. Equal lifetimes enter in the crossover formula and the numbers; the boxed result holds for any $\eta$.

Route 1 assumes in addition that $J$ factorises into $\sinh(v/2)$ and a function of $b$ alone. The infinite limits secure this, because they leave no further bias-dependent length in the integral. The asymptotes then rest on the closed form \eqref{eq:f}.

Route 2 assumes that the derivative may be taken under the integral. This is allowed because $(\cosh w+b)^{-1}$ and its derivative with respect to $b$ are bounded by the integrable functions $1/\cosh w$ and $1/\cosh^2w$. It needs the infinite limits for the plateau integrals, but \eqref{eq:avg} survives if the zone is cut at fixed $w=\pm L$, with both integrals cut likewise.

That gives me a bound on the cut. Since $\cosh w+b>e^{|w|}/2$, the discarded tails carry a fraction of the current below $2e^{-L}/f(b)$. Because $h$ lies between 0 and 1, removing them changes $\langle h\rangle$ by less than this fraction, and
\begin{equation}
\left|\Delta\!\left(\frac1m\right)\right|<\frac{e^{-L}}{f(b)} .
\end{equation}
For the third row of the table and an assumed cut at $L=6$, the bound is 0.0088.

The fixed field matters in the same way in both routes. If $F$ varies with bias, the prefactor $1/F$ in \eqref{eq:J} is common to all layers, and it adds $-d\ln F/dv$ to $1/m$.